\section*{A subthermal sweep does not prove stabilized negative capacitance}

\section{The result and the belief it corrects}

A transistor whose gate stack contains a ferroelectric can show a swing
\[
S=\frac{dV_G}{d\log_{10}I}<kT\ln 10
\]
during a voltage sweep although its ferroelectric has no state of negative capacitance. Delayed, dissipative switching of polarization can produce it, if the film voltage needed to sustain the switching falls in magnitude fast enough as the sweep proceeds. The fall must more than offset the change of voltage across the oxide. In the model computed below, the minimum swing is 45~mV/decade against a thermal value of 59.5~mV/decade at 300~K. The film has a positive background capacitance and a convex relaxed energy.

Atomic units are used in the algebra, so $e=1$ and a voltage is also an energy per electron. Charges and capacitances are per unit transistor area, and a prime means $d/dV_G$ along the sweep.

The belief in question is that a subthermal swing reveals a stabilized negative capacitance. It has a sound starting point. Let a static ferroelectric have energy $W(Q)$, voltage $dW/dQ$ and inverse capacitance $1/C_F=d^2W/dQ^2$. In series with an oxide $C_{ox}$ and silicon of capacitance $C_s=dQ/d\psi>0$, where $\psi$ is the surface potential, it obeys
\begin{equation}
V_G=\psi(Q)+\frac{Q}{C_{ox}}+\frac{dW}{dQ}.
\end{equation}
Differentiating with respect to $V_G$ and using $Q'=C_s\psi'$ gives
\begin{equation}
\psi'=\frac{1}{1+C_s\left(1/C_{ox}+1/C_F\right)} .
\end{equation}
For charge that stays uniform over the area, the state is stable if the total energy is convex in $Q$, that is, if $1/C_s+1/C_{ox}+1/C_F>0$. Hence $\psi'>1$ is possible in a stable state when
\begin{equation}
-\frac1{C_s}<\frac1{C_{ox}}+\frac1{C_F}<0,
\end{equation}
which requires $C_F<0$. Stabilized negative capacitance can therefore steepen the current. The error is to run the implication backwards when the polarization also depends on time.

\section{What a steep sweep does establish}

Consider a ferroelectric capacitor connected through an internal metal gate to an oxide on p-type silicon. Its area is $a$ times the transistor area, its thickness $t$ and its background permittivity $\kappa>0$. The metal gives all domains one voltage $V_F$. Polarization $P$ is positive towards the transistor.

The free charge per film area is $\kappa V_F/(4\pi t)+P$. After poling, the internal metal is grounded with the stack neutral and $V_F=0$, and then left floating. This fixes a compensating charge $-aP_{\rm start}$. If $V_G$ is measured from flat band, charge conservation and the voltage sum give
\begin{align}
Q&=C_bV_F+\Pi,\qquad C_b=\frac{a\kappa}{4\pi t},\qquad \Pi=a(P-P_{\rm start}),\label{charge}\\
V_G&=\psi+\frac{Q}{C_{ox}}+V_F .\label{voltage}
\end{align}
Here $P$ is the switched part of the polarization; the linear response is already in $\kappa$.

The derivative of \eqref{charge} is $C_s\psi'=C_bV_F'+\Pi'$, so $V_F'=(C_s\psi'-\Pi')/C_b$. Inserting this in the derivative of \eqref{voltage},
\begin{equation}
1=\psi'+\frac{C_s}{C_{ox}}\psi'+\frac{C_s\psi'-\Pi'}{C_b},
\end{equation}
and collecting the terms in $\psi'$ gives
\begin{equation}
\boxed{\psi'=\frac{1+\Pi'/C_b}{1+C_s/C_{ox}+C_s/C_b}}.\label{slope}
\end{equation}
The denominator is the usual loss of gate control. The term $\Pi'/C_b$ is charge supplied by switching. Subtracting the denominator from the numerator and multiplying by $C_b$ gives
\begin{equation}
\psi'>1\quad\Longleftrightarrow\quad
\Pi'>C_s\left(1+\frac{C_b}{C_{ox}}\right).\label{condition}
\end{equation}
No capacitance in this condition is negative.

To connect $\psi'$ with current, set $u=\psi/kT$, and let $N_A$ be the acceptor density, $n_i$ the intrinsic density and $\delta=(n_i/N_A)^2$. With $\epsilon_s=\kappa_s/4\pi$, Poisson's equation for the band bending $\phi(x)$ is
\begin{equation}
\epsilon_s\phi_{xx}=N_A\left[1-e^{-\phi/kT}+\delta(e^{\phi/kT}-1)\right].
\end{equation}
Multiply by $\phi_x$ and integrate from the neutral bulk to the surface. Since $Q=\epsilon_s|\phi_x|$ at the surface,
\begin{equation}
Q^2=K^2\left[u-1+e^{-u}+\delta(e^u-u-1)\right],\qquad K^2=2\epsilon_sN_AkT .
\end{equation}
In depletion and weak inversion $e^{-u}$ and $\delta(u+1)$ are negligible. The charge-sheet approximation subtracts the depletion charge $K\sqrt{u-1}$, leaving the inversion charge
\begin{equation}
Q_i=K\left(\sqrt{u-1+\delta e^u}-\sqrt{u-1}\right)
=\frac{K\delta e^u}{\sqrt{u-1+\delta e^u}+\sqrt{u-1}} .
\end{equation}
Below threshold the current is diffusive. The mobile charge is $Q_i$ at the source and $Q_ie^{-V_D/kT}$ at the drain, and the diffusion coefficient is $\mu kT$. For width $w$ and length $L$, therefore, $I=\mu kT(w/L)Q_i(1-e^{-V_D/kT})$. At fixed drain voltage $V_D$ and mobility $\mu$, $I\propto Q_i$. The denominator of $Q_i$ increases with $u$, so $g=d\ln I/du<1$, and
\begin{equation}
S=\frac{\ln 10}{(d\ln I/du)(du/dV_G)}=\frac{kT\ln10}{g\psi'} .\label{swing}
\end{equation}
In this transistor model a subthermal swing thus requires $\psi'>1/g>1$.

Now let $U=V_G-\psi$ be the voltage across both insulators. Since $dQ=C_s\psi'dV_G$,
\begin{equation}
\frac{dU}{dQ}=\frac{1-\psi'}{C_s\psi'} .\label{apparent}
\end{equation}
For $\psi'>1$ this is negative. The film voltage $V_F=U-Q/C_{ox}$ has the still more negative slope $dU/dQ-1/C_{ox}$. In this model a steep sweep therefore does show film voltage falling while charge rises. It does not show that this slope is the curvature of an energy, because $\Pi$ may have changed by an irreversible process.

\section{A counterexample without negative capacitance}

Let $p$ be the fraction of the film switched towards the transistor, so $P=P_s(2p-1)$. Starting from a seed fraction $p_0$,
\begin{equation}
\Pi=\Pi_m(p-p_0),\qquad \Pi_m=2aP_s .
\end{equation}
Walls between switched and unswitched regions move at the rate given by Merz's law. In a mean-field description their length is proportional to $p(1-p)$, hence
\begin{equation}
\frac{dp}{dt}=\frac{p(1-p)}{\tau_0}\,{\rm sgn}(V_F)
\exp\left(-\frac{E_At}{|V_F|}\right).\label{kinetics}
\end{equation}
In the exponent $t$ is the film thickness; in $dp/dt$ it is time.

The work done on the film in a small step is
\begin{equation}
V_F\,dQ=d\left(\tfrac12C_bV_F^2\right)+V_F\,d\Pi .
\end{equation}
The first term is stored in a positive capacitor. The second is never negative, because \eqref{kinetics} gives $d\Pi$ the sign of $V_F$. Switching absorbs work and returns none.

The static limit follows from the stored energy $(Q-\Pi)^2/(2C_b)$. At fixed $Q$ within the switching range its minimum is at $\Pi=Q$, where the energy and $V_F$ both vanish. Outside that range $\Pi$ is at its end value and the energy is a rising parabola. The relaxed energy is a flat section joined to two parabolas, and so is convex. Within the flat section $V_G=\psi+Q/C_{ox}$ and
\begin{equation}
\psi'_{\rm static}=\frac1{1+C_s/C_{ox}}<1 .
\end{equation}
Direct minimization of the total energy in the example below gave a largest static slope of 0.89.

Why can the same film give $\psi'>1$ while it is being swept? For $V_F>0$, the logarithm of \eqref{kinetics}, with $\dot\Pi=\Pi_m\dot p$, is
\begin{equation}
\frac{E_At}{V_F}=\ln[p(1-p)]-\ln\dot\Pi+\ln\frac{\Pi_m}{\tau_0}.
\end{equation}
Its differential, solved for $dV_F$, is
\begin{equation}
dV_F=\frac{V_F^2}{E_At}\left\{d\ln\dot\Pi-d\ln[p(1-p)]\right\}.\label{fall}
\end{equation}
As the walls lengthen at $p<1/2$, a given switching current needs less voltage. The voltage released by the film goes to the rest of the stack, so $\psi$ can rise faster than $V_G$.

\section{The numbers}

The example has a 10~nm film with $\kappa=30$, $P_s=20~\mu{\rm C/cm^2}$, $E_A=15$~MV/cm, $\tau_0=1$~ns and $p_0=0.001$. The area ratio is 0.035, the oxide is 4~nm of SiO$_2$, and the silicon doping is $10^{17}~{\rm cm^{-3}}$. The gate rises at 100~V/s from 0 to 3~V. Swings are evaluated between $10^{-13}$ and $10^{-8}$~A.

At the steepest point $C_b=0.0930$, $C_{ox}=0.8633$, $C_s=0.1265$ and $\Pi'=0.2228~\mu{\rm F/cm^2}$. Equation \eqref{slope} gives
\begin{equation}
\psi'=\frac{1+0.2228/0.0930}{1+0.1265/0.8633+0.1265/0.0930}
=\frac{3.396}{2.507}=1.355 .
\end{equation}
The threshold in \eqref{condition} is $0.140~\mu{\rm F/cm^2}$, which the switching term exceeds. The surface potential is 0.5445~V, so $u=21.1$. In weak inversion the denominator of $Q_i$ is nearly $2\sqrt{u-1}$, hence $g\simeq1-1/[2(u-1)]=0.975$. From \eqref{swing},
\begin{equation}
S=\frac{59.53}{0.975\times1.355}=45~{\rm mV/decade}.
\end{equation}
The swing is subthermal throughout the five decades of the current window. Equation \eqref{apparent} gives an apparent insulator capacitance of $0.1265\times1.355/(1-1.355)=-0.48~\mu{\rm F/cm^2}$, although each capacitor put into the model is positive.

Across the window the film field falls from 1.089 to 0.983~MV/cm, or by 0.106~V, while $p$ rises from 0.0139 to 0.0472. The Merz exponent $E_At/V_F$ rises from 13.77 to 15.26, by 1.49. The increase in $\ln[p(1-p)]$ is 1.19, and the remaining 0.30 comes from a smaller switching current. Growth of the walls thus accounts for about four fifths of the change in the exponent.

Two controls separate the causes. Without switching the minimum swing is 140~mV/decade. With switching but with the wall length held at its initial value, it is 71~mV/decade. On this upward sweep, switching at that fixed length improves gate control but does not make the swing subthermal; growth does.

\section{Why hysteresis alone is not enough}

Suppose instead that switching has no delay and follows a continuous rising branch $\Pi=f(V_F)$ with $f'(V_F)\geq0$. Then $dQ=(C_b+f')dV_F$. Substituting $V_F'=C_s\psi'/(C_b+f')$ in the derivative of \eqref{voltage} gives
\begin{equation}
\psi'=\frac1{1+C_s/C_{ox}+C_s/(C_b+f')}<1 .
\end{equation}
Such a film may have a different return branch, and hence hysteresis, without a subthermal forward swing. A smooth branch with the same total switched charge gave a largest slope of 0.83. The continuous counterexample needs polarization that continues to rise while the film voltage falls. A discontinuous jump is a separate case, outside this derivative argument.

\section{One sweep cannot choose between the explanations}

There is a stronger form of the objection. During the forward sweep $Q$ rises steadily, so the recorded points define a single-valued function $U(Q)=V_G-\psi$. Imagine a static insulating element with this voltage law. By construction it yields the same forward curve, including the part with $dU/dQ<0$. With a small series resistance $\rho$,
\begin{equation}
\rho\frac{dQ}{dt}=V_G-\psi(Q)-U(Q).
\end{equation}
At fixed $V_G$ a small disturbance $\eta$ of the charge obeys
\begin{equation}
\rho\dot\eta=-\left(\frac1{C_s}+\frac{dU}{dQ}\right)\eta
=-\frac{1}{C_s\psi'}\,\eta ,
\end{equation}
where \eqref{apparent} was used. It decays because $\psi'>0$. For uniform charge, this static twin is a stabilized negative-capacitance device; the original is not. Stability against splitting into domains is a further requirement, not examined here. One forward sweep contains nothing that distinguishes them. Whether a material with the twin's energy exists is a separate question.

More measurements can distinguish these two models. On the return sweep the switching device reaches $10^{-9}$~A at $-0.04$~V, against 1.87~V on the way up: a window of 1.91~V. The twin's window comes only from its series resistance and scales with it; for $\rho=0.1~\Omega\,{\rm cm^2}$ it is 0.003~mV. If the gate is held at the steepest point, the switching device's current grows by 1.1 decades in 1~ms and 3.2 decades in 10~ms. The twin, displaced by 5 per cent of its charge, returns to its original current.

The return sweep of the switching device is also subthermal, but only over roughly the top decade of the current window; its lowest swing in the window, 48~mV/decade, occurs at the upper edge, $10^{-8}$~A. Its cause is different. The walls are now shrinking, which by itself would demand more film voltage, but the switching current decreases enough for the film voltage to fall in magnitude. This is the other term in \eqref{fall}. Steepness in both directions is therefore no proof either; the position of the two curves matters.

A modest change of ramp rate discriminates weakly through the minimum swing, but clearly through the position of the curve. With all other settings fixed, the minimum swing is 48, 45 and 44~mV/decade at 10, 100 and 1000~V/s. A tenfold change of rate shifts the Merz exponent by only about $\ln10=2.3$, out of roughly 14. This still moves the forward curve of the switching device by roughly 0.2~V along the gate axis, whereas the twin's curve stays in place as long as the voltage across its series resistance is negligible. At $10^4$~V/s the swing becomes 75~mV/decade. An estimate suggests why. At the $p$ where the slower sweep enters the current window, a rate 100 times higher lowers the exponent from 13.8 to 9.2 and raises $V_F$ to about 1.6~V. Background charging then supplies $C_bV_F\simeq0.15~\mu{\rm C/cm^2}$, more than the $0.13~\mu{\rm C/cm^2}$ present at the steepest point of the slower sweep. The transistor is already turning on before switching is well under way. Switching sets in only towards the top of the current window, where the value of 75 is reached; it lowers the swing from the 140 of the unswitched film but not below the thermal value.

The size of the window must be read with care. Electrons trapped at the silicon--oxide interface on the upward sweep shift the return curve the other way. At fixed $\psi$ and $\Pi$, a trapped density $N_t$ shifts the gate voltage by $N_t(1/C_{ox}+1/C_b)$. A shift of 1.91~V at fixed polarization corresponds to $1.0\times10^{12}~{\rm cm^{-2}}$. This is not the density that would close the window: at a given gate voltage trapped electrons also raise $V_F$, which favours polarization towards the transistor and offsets most of the shift. With that density trapped at the top of the sweep, the return curve of the model moves by only about 0.2~V. Conversely, traps can make a device with real negative capacitance drift. The hold and return sweeps separate the two models; in a real device the trap response must be known as well.

\section{Relation to real devices}

The film thickness, permittivity, polarization and fields are rough typical values for hafnia-based ferroelectrics. The small area ratio and the $100\times10~\mu{\rm m}^2$ transistor belong to a test structure rather than a dense memory cell. The small ratio is essential to the steep upward sweep. Since $C_b$ is proportional to it, at twice the ratio a film voltage of 1~V already brings a background charge of $0.19~\mu{\rm C/cm^2}$, more than the $0.13~\mu{\rm C/cm^2}$ at the steepest point above. The transistor then turns on before switching can help. With equal areas the film hardly switches in a sweep to 3~V, and the swing is subthermal in neither direction. The largest fields are 2.6~MV/cm in the oxide and 1.3~MV/cm in the film, below rough breakdown levels of 10 and 4~MV/cm. For an assumed film leakage of $10^{-6}~{\rm A/cm^2}$, the charge leaked in the 30~ms upward sweep is $0.0011~\mu{\rm C/cm^2}$, under 1 per cent of $Q$ at the steepest point. At 1~V/s it would be a hundred times larger and comparable with $Q$, so the computed 56~mV/decade at that rate should not be relied on. A one-level estimate puts the effect of quantum confinement on the swing at about 3 per cent. Two further effects are left out of the model. At the steepest point the internal gate rises at about 155~V/s, so a gate--drain overlap of 10 to 50~nm over the $100~\mu$m width carries a displacement current of 1 to 7~pA. This is comparable with the channel current of 3~pA there, so the lower part of the window would be masked in a measurement unless that current is subtracted. Fast interface states add their density to $C_s$ and raise the threshold in \eqref{condition}; $10^{12}~{\rm cm^{-2}eV^{-1}}$ is $0.16~\mu{\rm F/cm^2}$, more than the depletion capacitance, and a density of a few $10^{12}$ can remove the subthermal stretch. At 358~K, with the switching parameters unchanged, the minimum is 54 against a thermal 71~mV/decade.

The assumption most exposed in polycrystalline hafnia is smooth growth of walls under one switching law. Grains may switch separately and at different fields. The fixed-wall control indicates the possible size of the effect: without growth the swing of the upward sweep moves from 45 to 71~mV/decade, and its subthermal stretch is lost. The effect also weakens, and can be lost, if the seed fraction is larger, because the walls then grow by a smaller factor during turn-on. The model therefore does not predict that every hafnia transistor is steep. It shows that a device of the kind described here, with a small ferroelectric area and a small seed fraction, can be steep in a sweep because of switching alone. The upward swings quoted here are for the first sweep after poling; a return sweep changes the seed fraction, and with it the next upward swing. The full set of values is in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
film: 10 nm, permittivity 30, P_s 20 uC/cm2
Merz field 15 MV/cm, time 1 ns, seed fraction 0.001
area ratio 0.035; oxide 4 nm, permittivity 3.9
doping 1.0e+17 cm^-3, intrinsic density 1.0e+10 cm^-3
width 100 um, length 10 um, drain 0.05 V
mobility 300 cm2/Vs; ramp 100 V/s, 0 to 3.0 to -1.5 V
current window 1e-13 to 1e-08 A, read current 1e-09 A
C_b 0.0930, C_ox 0.8633 uF/cm2
full switched charge 1.400 uC/cm2 of transistor area
thermal swing at 300 K: 59.53 mV/decade
minimum forward swing: 45.06 mV/decade
subthermal stretch in window: 5.00 decades
steepest point: V_G 1.7505 V, psi 0.5445 V, I 3.04e-12 A
there: psi' 1.355, C_s 0.1265 uF/cm2
there: Q 0.1312 uC/cm2, switched fraction 0.0247
there: Pi' 0.2228, needed for psi'=1 0.1401 uF/cm2
apparent insulator capacitance there: -0.4831 uF/cm2
film field at window start, end: 1.089, 0.983 MV/cm
switched fraction at window start, end: 0.0139, 0.0472
switched fraction at top of sweep: 0.558
control without switching, minimum swing: 140.50 mV/decade
control with fixed wall length: 71.36 mV/decade
rate-independent branch, largest psi': 0.8321
energy minimum, largest static psi': 0.8864
static twin, minimum swing: 45.06 mV/decade
static twin, ten times faster: 45.06 mV/decade
read voltage up, down: 1.8695, -0.0388 V
window of switching device: 1.9083 V
window of static twin: 0.0027 mV
minimum reverse swing, switching device: 48.00 mV/decade
hold 1 ms, current drift: 1.098 decades
hold 10 ms, current drift: 3.185 decades
hold 100 ms, current drift: 4.762 decades
disturbed twin after 100 ms, current offset: 0.0e+00 decades
switching device at 1 V/s, minimum swing: 56.08 mV/decade
switching device at 10 V/s, minimum swing: 47.58 mV/decade
switching device at 1000 V/s, minimum swing: 44.05 mV/decade
switching device at 10000 V/s, minimum swing: 75.04 mV/decade
at 358 K: thermal 71.03, minimum 54.07 mV/decade
largest fields: oxide 2.58, film 1.28 MV/cm
charge tunnelled in up sweep: 1.7e-08 uC/cm2
film leakage charge at 1e-6 A/cm2: 1.1e-03 uC/cm2
surface electrons / band density of states: 5.0e-08
confinement energy 0.0440 eV, effect on swing 2.83 percent
charge-sheet error at steepest point: 2.64 percent
trapped electrons that cancel the window: 1.00e+12 cm^-2
seed grains of 10 nm in the film: 350
\end{verbatim}
